# Low-Temperature Thermal Stress in Insulating and Metallic Films

## The powers of temperature from dimensions

Stress has the dimension of energy per volume. When a film is clamped to a substrate, the part of its stress that depends on temperature is driven by the thermal energy density of the two solids. At low temperature this energy density has few quantities to be built from.

In a crystalline insulator the lowest excitations are long sound waves, with frequency \(\omega=vq\). The atomic spacing does not enter, because the excited wavelengths are much longer. The available quantities are \(kT\), \(\hbar\) and the sound speed \(v\). Their one combination with the dimension of energy per volume is

\[
u_{\rm ph}\sim \frac{(kT)^4}{(\hbar v)^3}. \tag{1}
\]

A normal metal also has electronic states at the Fermi energy \(E_F\), with density \(D\) per energy and volume. Electrons within about \(kT\) of \(E_F\) can be excited. There are about \(D\,kT\) of them per volume, and each gains about \(kT\), so

\[
u_{\rm e}\sim D\,(kT)^2. \tag{2}
\]

Elastic constants and strain derivatives multiply these estimates by factors that tend to constants as \(T\to0\). An insulating pair should therefore give a stress change proportional to \(T^4\), and a metallic film should add a term in \(T^2\). The derivation below supplies the coefficients, the signs and the conditions.

## The film and its assumptions

A film of thickness \(h_f\) is bonded without slip to an insulating substrate of thickness \(h_s\gg h_f\). The substrate is free to contract, and both bodies are at temperature \(T\), far below both Debye temperatures. Tensile stress and extension are positive. Indices \(f\) and \(s\) denote film and substrate.

Both solids are treated as elastically isotropic crystals. The film is in its normal state if it is a metal. There is no plastic flow or phase change, and there are no low-energy magnetic excitations. Zero-point motion contributes to the energy at \(T=0\), so it is included in the zero-temperature lengths, moduli and stress. What remains to be found is the thermal part of the free energy.

## Thermal free energy of the lattice

Let a solid of volume \(V\) contain \(N\) atoms, with \(n=N/V\). In the Debye description its \(3N\) modes have the density \(g(\omega)=9N\omega^2/\omega_D^3\) up to \(\omega_D=k\Theta/\hbar\), since the integral of \(g\) is then \(3N\). One mode contributes \(kT\ln(1-e^{-\hbar\omega/kT})\) to the thermal free energy. With \(x=\hbar\omega/kT\),

\[
F_{\rm ph}=9NkT\left(\frac{T}{\Theta}\right)^3\int_0^{\Theta/T}x^2\ln(1-e^{-x})\,dx. \tag{3}
\]

For \(T\ll\Theta\) the upper limit may be replaced by infinity, because the integrand decays as \(x^2e^{-x}\). Expanding the logarithm gives

\[
\int_0^\infty x^2\ln(1-e^{-x})dx
=-\sum_{m=1}^\infty\frac1m\,\frac{2}{m^3}
=-2\,\frac{\pi^4}{90}=-\frac{\pi^4}{45}. \tag{4}
\]

Hence

\[
F_{\rm ph}=-\frac{\pi^4}{5}\frac{NkT^4}{\Theta^3}. \tag{5}
\]

The energy is \(U=F-T\,\partial F/\partial T\). Since \(F_{\rm ph}\propto T^4\), this is \(F_{\rm ph}-4F_{\rm ph}=-3F_{\rm ph}\), and

\[
u_{\rm ph}=\frac{U_{\rm ph}}{V}=\frac{3\pi^4}{5}\frac{nkT^4}{\Theta^3}. \tag{6}
\]

A real lattice departs from \(\omega=vq\) as \(q\) grows. The size of the effect can be found for a simple cubic lattice of spacing \(a\) with three equal branches, \(\omega^2=4\Omega_0^2\sum_i\sin^2(q_ia/2)\), where \(\Omega_0=v/a\). Put \(w=\omega/\Omega_0\), \(Q=qa\) and \(s=\sum_i\hat q_i^4\), where \(\hat q_i\) are the direction cosines. Expansion of the sine gives

\[
w=Q\left(1-\frac{sQ^2}{24}\right),\qquad
Q=w\left(1+\frac{sw^2}{24}\right). \tag{7}
\]

Therefore \(Q^2dQ=w^2dw\,[1+(2+3)sw^2/24]\) to this order. The average of \(s\) over directions is \(3/5\), so the density of modes is multiplied by \(1+w^2/8\). The thermal energy is weighted by \(x^3/(e^x-1)\), and its relative correction is

\[
\frac{\delta u_{\rm ph}}{u_{\rm ph}}
=\frac18\left(\frac{kT}{\hbar\Omega_0}\right)^2\frac{8\pi^6/63}{\pi^4/15}
=\frac{5\pi^2}{21}\left(\frac{kT}{\hbar\Omega_0}\right)^2. \tag{8}
\]

The two numbers in the fraction are the integrals of \(x^5/(e^x-1)\) and \(x^3/(e^x-1)\). In the bulk, the first correction to the \(T^4\) law is thus of order \(T^6\).

## Thermal free energy of the electrons

For independent electrons with occupation \(f=1/(e^x+1)\), where \(x=(E-\mu)/kT\), each state has entropy \(k\,s_f\) with \(s_f=-f\ln f-(1-f)\ln(1-f)\). This is appreciable only within a few \(kT\) of the chemical potential \(\mu\), so to leading order \(D\) takes its value at \(E_F\):

\[
\frac{S_{\rm e}}{V}=k^2TD\int_{-\infty}^{\infty}s_f\,dx. \tag{9}
\]

Because \(\ln[f/(1-f)]=-x\), the derivative is \(ds_f/dx=x\,df/dx\). Two integrations by parts then give

\[
\int_{-\infty}^{\infty}s_f\,dx=\int_{-\infty}^{\infty}x^2\left(-\frac{df}{dx}\right)dx
=4\int_0^\infty\frac{x\,dx}{e^x+1}=\frac{\pi^2}{3}. \tag{10}
\]

The second equality also uses the evenness of \(df/dx\). The last integral is \(\sum_m(-1)^{m+1}/m^2=\pi^2/12\). Define \(\Gamma=\pi^2k^2D/3\). Then \(S_{\rm e}=V\Gamma T\), and the electronic heat capacity per volume is \(\Gamma T\). Integrating \(\partial F/\partial T=-S\) at fixed volume and particle number gives the thermal part

\[
F_{\rm e}=-\tfrac12V\Gamma T^2,\qquad
u_{\rm e}=\frac{F_{\rm e}+TS_{\rm e}}{V}=\tfrac12\Gamma T^2. \tag{11}
\]

The shift of \(\mu\) with temperature is of order \(T^2\). It changes the entropy at order \(T^3\) and the free energy at order \(T^4\), so it does not affect (11).

For free electrons of density \(n_e\), the number of states below \(E\) grows as \(E^{3/2}\), which gives \(D=3n_e/(2E_F)\) and

\[
\Gamma=\frac{\pi^2n_ek^2}{2E_F}. \tag{12}
\]

## From thermal energy to thermal strain

The thermal free energy depends on strain through \(\Theta\) and \(V\Gamma\). These are scalars. In an isotropic solid the only scalar linear in the strain tensor is its trace, the relative change of volume. To first order around the unstrained state it is therefore enough to know

\[
\gamma=-\frac{d\ln\Theta}{d\ln V},\qquad
\gamma_e=\frac{d\ln(V\Gamma)}{d\ln V}. \tag{13}
\]

The thermal pressure is \(p=-(\partial F/\partial V)_T\) at fixed \(N\). In (5), \(d(\Theta^{-3})/dV=3\gamma\Theta^{-3}/V\), and the lattice part becomes \((3\pi^4/5)\gamma nkT^4/\Theta^3=\gamma u_{\rm ph}\). In (11), \(d(V\Gamma)/dV=\gamma_e\Gamma\), and the electronic part is \(\gamma_e\Gamma T^2/2=\gamma_eu_{\rm e}\). Together,

\[
p=\gamma u_{\rm ph}+\gamma_eu_{\rm e}. \tag{14}
\]

For free electrons \(V\Gamma\propto N/E_F\) and \(E_F\propto V^{-2/3}\), so \(\gamma_e=2/3\).

With Lamé constants \(\lambda,\mu_s\) (the suffix of \(\mu_s\) stands for shear, not for substrate), the stress is the elastic stress minus the thermal pressure:

\[
\sigma_{ij}=\lambda\,\epsilon_{kk}\,\delta_{ij}+2\mu_s\epsilon_{ij}-p\,\delta_{ij}. \tag{15}
\]

A free body has \(\sigma_{ij}=0\) and equal strains \(e\) in all directions. Then \((3\lambda+2\mu_s)e=p\). Since \(3\lambda+2\mu_s=3K\), with \(K\) the bulk modulus,

\[
e(T)=\frac{p}{3K}
=\frac{\pi^4k\gamma n}{5K\Theta^3}\,T^4+\frac{\gamma_e\Gamma}{6K}\,T^2. \tag{16}
\]

The second term is absent in an insulator. The derivative \(de/dT\) is the linear expansion coefficient. It varies as \(T^3\) for the lattice and as \(T\) for the electrons, and vanishes at \(T=0\) in both cases.

## Stress of the clamped film

The film has in-plane strains \(\epsilon_{xx}=\epsilon_{yy}=\epsilon\) and a free upper surface, so \(\sigma_{zz}=0\). Equation (15) gives

\[
\epsilon_{zz}=\frac{p-2\lambda\epsilon}{\lambda+2\mu_s}. \tag{17}
\]

Because \(\sigma_{zz}=0\), the in-plane stress equals \(\sigma_{xx}-\sigma_{zz}\), in which the trace and the pressure cancel:

\[
\sigma=2\mu_s(\epsilon-\epsilon_{zz})
=\frac{2\mu_s(3\lambda+2\mu_s)}{\lambda+2\mu_s}
\left(\epsilon-\frac{p}{3\lambda+2\mu_s}\right). \tag{18}
\]

In terms of Young's modulus \(E\) and Poisson's ratio \(\nu\), \(2\mu_s=E/(1+\nu)\), \(3\lambda+2\mu_s=E/(1-2\nu)\) and \(\lambda+2\mu_s=E(1-\nu)/[(1+\nu)(1-2\nu)]\). The prefactor is therefore the biaxial modulus \(M=E/(1-\nu)\), and the bracket is \(\epsilon-e_f(T)\).

The bond makes the film follow the substrate. If \(\epsilon_0\) is the film's elastic in-plane strain at \(T=0\), then \(\epsilon=\epsilon_0+e_s(T)\), and

\[
\sigma(T)=\sigma(0)+M\,[e_s(T)-e_f(T)],\qquad \sigma(0)=M\epsilon_0. \tag{19}
\]

Inserting (16), with no electronic term in the substrate, gives

\[
\sigma(T)=\sigma(0)+B\,T^2+A\,T^4+\dots, \tag{20}
\]

\[
A=\frac{\pi^4k}{5}M\left[\frac{\gamma_sn_s}{K_s\Theta_s^3}-\frac{\gamma_fn_f}{K_f\Theta_f^3}\right],
\qquad
B=-\frac{M\gamma_e\Gamma}{6K_f}. \tag{21}
\]

For an insulating film \(B=0\), which leaves the \(T^4\) approach to \(\sigma(0)\). A metallic film has the additional \(T^2\) term. Its electrons, taken as independent, also contribute at order \(T^4\), but this part is smaller than their \(T^2\) term by a factor of order \((kT/E_F)^2\) and is left out of \(A\).

The signs follow from (19). On warming from \(T=0\), a film with positive \(\gamma_e\) tries to expand, the substrate resists, and the stress becomes more compressive. The lattice term has the same sign if the film's lattice expands more than the substrate's.

The two terms are equal in size at

\[
T_\times=\sqrt{|B/A|}. \tag{22}
\]

Below \(T_\times\) the electronic term is the larger. If \(A\) and \(B\) have the same sign, the local exponent of the stress change \(\Delta\sigma=\sigma(T)-\sigma(0)\) is

\[
\frac{d\ln|\Delta\sigma|}{d\ln T}=\frac{2B+4AT^2}{B+AT^2}
=2+\frac{2T^2}{T^2+T_\times^2}. \tag{23}
\]

It moves gradually from 2 to 4 and equals 3 at \(T_\times\). A graph of \(\Delta\sigma/T^2\) against \(T^2\) is a straight line with intercept \(B\) and slope \(A\), within the range where (20) holds.

## Built-in stress and temperature-dependent moduli

Equation (19) used fixed moduli and coefficients of the unstrained film. A film under stress needs a further argument, since a change of \(M\) with temperature multiplies \(\epsilon_0\).

Let \(\phi_0(\epsilon,z)\) be the zero-temperature energy density at in-plane strain \(\epsilon\) and normal strain \(z\), and let \(\delta\phi(\epsilon,z,T)\) be the thermal part. Let \(z_0(\epsilon)\) minimise \(\phi_0\). With \(z=z_0+\eta\), the energy to second order in small quantities is

\[
\phi=\phi_0+\tfrac12\phi_0''\eta^2+\delta\phi+\delta\phi'\eta, \tag{24}
\]

where primes are derivatives with respect to \(z\), taken at \(z_0\). The minimum lies at \(\eta=-\delta\phi'/\phi_0''\), and

\[
\phi_{\min}(\epsilon,T)=\phi_0+\delta\phi-\frac{(\delta\phi')^2}{2\phi_0''}. \tag{25}
\]

The stress is \(\sigma=\tfrac12\,\partial\phi_{\min}/\partial\epsilon\), the half arising because two in-plane strains change together. At every fixed strain \(\delta\phi\) begins with \(T^4\) in an insulator and \(T^2\) in a normal metal. Differentiation with respect to strain cannot introduce a lower power. The last term of (25) begins with \(T^8\) or \(T^4\), respectively. The substrate's strain adds its own \(T^4\). Prestress therefore changes the coefficients but not the leading powers, and the same expansion contains the temperature dependence of the film's moduli.

## Other substrates, cancellations and limits

If the substrate is a normal metal, its electronic strain enters (19) with a positive sign:

\[
B=M\left[\frac{\gamma_{e,s}\Gamma_s}{6K_s}-\frac{\gamma_{e,f}\Gamma_f}{6K_f}\right]. \tag{26}
\]

An insulating film then acquires a \(T^2\) stress through its substrate. The \(T^4\) law for an insulating film therefore requires a substrate without this electronic strain.

Either coefficient can vanish. For an insulating film without built-in strain, on an insulating substrate with equal \(\gamma n/(K\Theta^3)\), \(A=0\) and the bulk contribution to the stress change starts at a higher power.

Other low-energy excitations change the law, by the counting used at the start:

- In a superconductor with a full gap \(\Delta\), excitations are suppressed by \(e^{-\Delta/kT}\), and the \(T^2\) term disappears well below the transition.
- Ferromagnetic spin waves with \(\omega\propto q^2\) occupy a volume in \(q\)-space proportional to \(T^{3/2}\). Their energy varies as \(T^{5/2}\), which exceeds \(T^4\) at low enough temperature, provided \(kT\) stays well above any gap in their spectrum. Magnetic anisotropy usually opens such a gap, and far below it the spin waves are frozen out.
- A glass with a constant density of two-level excitations has thermal energy proportional to \(T^2\), even if it is an insulator.

The film must also be much thicker than the thermal phonon wavelength \(\ell\). Its surfaces add a phonon energy proportional to area and to \(T^3\), which is smaller than the bulk energy by a factor of order \(\ell/h_f\). The phonon energy per frequency, \(x^3/(e^x-1)\), peaks where \(3(1-e^{-x})=x\), at \(x\approx2.82\). The corresponding wavelength is

\[
\ell=\frac{2\pi\hbar v}{2.82\,kT}. \tag{27}
\]

When \(\ell\) exceeds \(h_f\), the waves belong to film and substrate together, and \(A\) must be recalculated from their joint modes.

Finally, a finite substrate yields. A film in tension exerts a compressive force \(\sigma h_f\) per width on the substrate's upper face. The uniform strain there is \(-\sigma h_f/(M_sh_s)\). The moment about the midplane is \(\sigma h_fh_s/2\); divided by the bending stiffness \(M_sh_s^3/12\) it gives a curvature, and multiplied by \(h_s/2\) a further surface strain \(-3\sigma h_f/(M_sh_s)\). The relative loss of film stress is therefore, to first order in \(h_f/h_s\),

\[
\frac{|\delta\sigma|}{|\sigma|}=\frac{4M_fh_f}{M_sh_s}. \tag{28}
\]

## Worked example: two films on AlN

The substrate is AlN, described by rough typical values: \(\Theta_s=1000\) K, \(K_s=205\) GPa, \(n_s=96\ \mathrm{nm^{-3}}\) and \(\gamma_s=1.0\). Two model films share \(\Theta_f=300\) K, \(K_f=125\) GPa, \(M=181.8\) GPa, \(n_f=80\ \mathrm{nm^{-3}}\) and \(\gamma_f=2.0\). One is an insulator. The other has one free electron per atom, in the rough regime of a noble metal. As everything else is held fixed, the difference between the films is electronic.

The lattice part of (16) for the film is

\[
\frac{e_f}{T^4}=\frac{\pi^4(1.381\times10^{-23})(2.0)(8.0\times10^{28})}{5(1.25\times10^{11})(300)^3}
=1.275\times10^{-11}\ \mathrm{K^{-4}}. \tag{29}
\]

For AlN it is \(1.26\times10^{-13}\ \mathrm{K^{-4}}\), about 1% of the film's value. The high Debye temperature, which enters as \(\Theta^{-3}\), accounts for a factor of 37 of this difference. The coefficient for both films is

\[
A=(1.818\times10^{11})(0.0126-1.275)\times10^{-11}=-2.30\ \mathrm{Pa\,K^{-4}}. \tag{30}
\]

For the metal, \(E_F=6.77\) eV and \(\Gamma=69.4\ \mathrm{J\,m^{-3}K^{-2}}\), so

\[
B=-(1.818\times10^{11})\frac{(2/3)(69.4)}{6(1.25\times10^{11})}
=-11.2\ \mathrm{Pa\,K^{-2}}. \tag{31}
\]

Equation (22) gives \(T_\times=\sqrt{11.213/2.2956}=2.21\) K. Equation (20) gives the following stress changes from \(T=0\), before the correction for dispersion, which reaches a few per cent at 10 K:

| \(T\) (K) | Insulator (Pa) | Metal (Pa) |
|---|---:|---:|
| 1 | −2.3 | −13.5 |
| 2 | −36.7 | −81.6 |
| 4 | −588 | −767 |
| 10 | −22 960 | −24 080 |

At 1 K the electrons supply 83% of the metal's change; at 10 K they supply 5%. The \(T^2\) term therefore dominates in this model only below about 2 K, although 10 K is already far below both Debye temperatures. Real metals spread widely around this value. With rough low-temperature values of \(\Gamma\), \(\gamma_e\), \(\gamma\) and \(\Theta\), and the substrate's share neglected, (22) gives about 1 to 4 K for gold, silver and copper, and about 8 to 9 K for aluminium, platinum and tungsten.

A separate calculation at 4 K minimised the free energy with the full Debye integral (3), the electronic term (11) and a cubic elastic energy. Without prestrain it gave −587.66 Pa and −767.06 Pa, in agreement with (20) to the digits shown.

A built-in strain of 0.2% gives \(\sigma(0)\approx363\) MPa. The metal's change at 4 K is about \(2\times10^{-6}\) of that, so for strength or wafer bow the stress of this model film is practically constant below 10 K. At 2 K the metal's change would alter the bow of a free wafer 100 mm wide and 500 µm thick by only about 6 pm, so an ordinary bow measurement cannot show the \(T^2\) law. In this model the prestrain raises the \(T^4\) coefficient by 1.2% and the \(T^2\) coefficient by 0.2%, relative to the unstrained film, if stress is taken as force per original area. For force per actual area the shifts are 1.6% and 0.6%. These amounts rest on the assumed cubic elastic energy and on a Debye temperature that depends on volume alone. In a real crystal the sound speeds also respond to the change of shape, so the \(T^4\) shift can be several times larger. The \(T^2\) shift depends on how the elastic constants change with strain, and it can have the opposite sign.

Dispersion matters more at the upper end. For the cubic lattice of (7), it raises the phonon energy by 0.64% at 4 K and 4.5% at 10 K, relative to the \(T^4\) law. The \(T^6\) term alone would scale the first value by \((10/4)^2\) to 4.0%; higher powers supply the rest. The film is 1000 nm thick, and \(\ell\) is about 40 nm at 1 K, reaching the film thickness near 0.04 K. Surface corrections to the lattice term are therefore expected to be at most of the order of a per cent at 1 K. They can be much smaller, because the effects of the free face and the bonded face can partly cancel. Their relative size grows on cooling as long as \(\ell\) stays well below the film thickness. A 500 µm substrate reduces the film stress by 0.35%.

In a real structure the values for AlN are uncertain and its crystal is anisotropic, but its share of the lattice strain is small. The \(\gamma\) that enters (21) is the limit \(T\to0\), which is dominated by the slow shear waves. In AlN their speed depends only weakly on pressure, so \(\gamma_s\) may lie far below 1.0, near zero or even slightly negative. Setting \(\gamma_s=0\) would move \(A\) by only about 1%. The electronic coefficient is less secure. A rough electron–phonon mass enhancement of 0.15, with \(\gamma_e\) unchanged, moves \(B\) from −11.2 to −12.9 \(\mathrm{Pa\,K^{-2}}\), and a real \(\gamma_e\) need not be 2/3. Real devices may also break the assumption of a freely contracting substrate, because the chip is fixed to a metal holder. In the limiting case where a thick holder of the model metal imposes its full strain, (26) gives the insulating film \(B=+11.2\ \mathrm{Pa\,K^{-2}}\), and the equal lattice terms cancel. A measured \(T^2\) stress therefore points to electrons in the film only if the mounting and the other excitations listed above have been excluded.

The numerical output below gives the remaining input values and the separate contributions. Its entry "rough dK/dp = 4" is the parameter of a cubic term written in the trace of the linear strain. Expressed through the change of volume, the same energy has \(dK/dp=6\) at zero pressure. This affects only the results with prestrain.

## Numbers as computed

```
AlN substrate (rough): E = 320 GPa, Poisson ratio = 0.24
  K = 205.1 GPa, biaxial modulus = 421.1 GPa
  atom density = 96 nm^-3
  Debye temperature = 1000 K, Grueneisen = 1.0
  lattice strain / T^4 = 1.259e-13 K^-4
model film: E = 120 GPa, Poisson ratio = 0.34
  K = 125.0 GPa, biaxial modulus = 181.8 GPa
  atom density = 80 nm^-3
  Debye temperature = 300 K, Grueneisen = 2.0
  lattice strain / T^4 = 1.275e-11 K^-4
film thickness = 1000 nm
substrate thickness = 500 um
Fermi energy = 6.77 eV
Gamma = 69.38 J m^-3 K^-2, electronic Grueneisen = 0.6667
electronic strain / T^2 = 6.167e-11 K^-2
A = -2.2956 Pa K^-4
B = -11.213 Pa K^-2
crossover temperature = 2.210 K
T = 1 K: T^2 part = -11.21 Pa, T^4 part = -2.30 Pa, sum = -13.51 Pa
T = 2 K: T^2 part = -44.85 Pa, T^4 part = -36.73 Pa, sum = -81.58 Pa
T = 4 K: T^2 part = -179.40 Pa, T^4 part = -587.66 Pa, sum = -767.06 Pa
T = 10 K: T^2 part = -1121.25 Pa, T^4 part = -22955.55 Pa, sum = -24076.80 Pa
minimised free energy, 4 K, insulator: -587.66 Pa
minimised free energy, 4 K, metal: -767.06 Pa
built-in strain = 0.2 %, rough dK/dp = 4
built-in stress: linear = 363.6 MPa, with cubic energy = 363.1 MPa
metal stress change at 4 K / built-in stress = 2.11e-06
prestrain changes T^4 coefficient by 1.22 %
prestrain changes T^2 coefficient by 0.16 %
cubic-lattice dispersion correction to phonon energy at 4 K = 0.64 %
cubic-lattice dispersion correction to phonon energy at 10 K = 4.46 %
substrate / film lattice strain = 0.99 %
stress lost by finite substrate = 0.35 %
film sound speed (Debye) = 2339 m/s
dominant phonon wavelength at 1 K = 39.8 nm
wavelength equals film thickness at 0.040 K
B with rough mass enhancement 0.15 = -12.894 Pa K^-2
kT / Fermi energy at 10 K = 1.27e-04
```
